# Symmetry Selection Rules for Infrared and Raman Fundamentals: a numerical check

```python
"""Selection rules for vibrational fundamentals, tested on model XY4 molecules.

Result under test: an integral vanishes unless its integrand contains the totally
symmetric species.  A fundamental is therefore infrared (Raman) active only if its
species occurs in the dipole (polarizability), and with an inversion centre no
fundamental is active in both.
Symbols: R = 3x3 orthogonal operation, chi = character, h = group order,
Q = mass-weighted normal coordinate, mu = dipole, alpha = polarizability.
Lengths in angstrom, energies in eV, masses in u, charges in e, alpha in angstrom^3.
"""
import numpy as np
from itertools import combinations
from scipy import constants as sc

rng = np.random.default_rng(4)
HBAR2_PER_U = sc.hbar**2 / sc.atomic_mass / sc.e * 1e20   # eV angstrom^2
EV_TO_CM = sc.e / (sc.h * sc.c * 100)

# ---------- point groups as sets of matrices ----------
def rot_z(n):
    c, s = np.cos(2*np.pi/n), np.sin(2*np.pi/n)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])

def close_group(generators):
    group = [np.eye(3)]
    for g in group:                      # the list grows while it is scanned
        for s in generators:
            new = s @ g
            if not any(np.allclose(new, k) for k in group):
                group.append(new)
    return group

INV = -np.eye(3)
C4, C2X = rot_z(4), np.diag([1.0, -1, -1])
SIGMA_H, SIGMA_V = np.diag([1.0, 1, -1]), np.diag([1.0, -1, 1])
S4 = SIGMA_H @ C4
C3_DIAG = np.array([[0, 0, 1.0], [1, 0, 0], [0, 1, 0]])
groups = {"D4h": close_group([C4, C2X, INV]),
          "D3h": close_group([rot_z(3), SIGMA_H, SIGMA_V]),
          "D5h": close_group([rot_z(5), SIGMA_H, SIGMA_V]),
          "Td": close_group([S4, C3_DIAG])}
assert [len(g) for g in groups.values()] == [16, 12, 20, 24]

def chi_mu(R):
    return np.trace(R)

def chi_alpha(R):
    return 0.5*(np.trace(R)**2 + np.trace(R @ R))

def count(values):
    n = np.mean(values)
    assert abs(n - round(n)) < 1e-6
    return int(round(n))

# polarizability character against the explicit action on symmetric tensors
sym_basis = []
for i in range(3):
    for j in range(i, 3):
        B = np.zeros((3, 3))
        B[i, j] = B[j, i] = 1.0
        sym_basis.append(B/np.linalg.norm(B))
for group in groups.values():
    for R in group:
        explicit = sum(np.sum(B*(R @ B @ R.T)) for B in sym_basis)
        assert abs(explicit - chi_alpha(R)) < 1e-10

# ---------- vanishing integrals by quadrature, D3h-invariant weight ----------
function_sets = {
    "z": lambda x, y, z: [z],
    "x,y": lambda x, y, z: [x, y],
    "x2-y2,2xy": lambda x, y, z: [x*x - y*y, 2*x*y],
    "xz,yz": lambda x, y, z: [x*z, y*z],
    "x2+y2": lambda x, y, z: [x*x + y*y],
    "z2": lambda x, y, z: [z*z]}
node, wt = np.polynomial.hermite.hermgauss(10)
X, Y, Z = np.meshgrid(node, node, node, indexing="ij")
W = np.einsum("i,j,k->ijk", wt, wt, wt)*(1 + 0.3*(X**3 - 3*X*Y**2))
points = rng.normal(size=(30, 3))

def set_character(functions, R):
    before = np.array(functions(*points.T)).T
    after = np.array(functions(*(points @ R).T)).T
    D = np.linalg.lstsq(before, after, rcond=None)[0]
    assert np.allclose(before @ D, after)
    return np.trace(D)

n_forbidden, n_allowed, worst_forbidden = 0, 0, 0.0
names = list(function_sets)
for ia, a in enumerate(names):
    for b in names[ia:]:
        fa, fb = function_sets[a], function_sets[b]
        n = count([set_character(fa, R)*set_character(fb, R)
                   for R in groups["D3h"]])
        integrals = np.array([[np.sum(W*p*q) for q in fb(X, Y, Z)]
                              for p in fa(X, Y, Z)])
        size = np.max(np.abs(integrals))
        if n == 0:
            n_forbidden += 1
            worst_forbidden = max(worst_forbidden, size)
            assert size < 1e-10
        else:
            n_allowed += 1
            assert size > 1e-3
allowed_nonzero = np.sum(W*X*(X*X - Y*Y))
allowed_but_zero = np.sum(W*Y*(X*X - Y*Y))
assert abs(allowed_nonzero) > 1e-3 and abs(allowed_but_zero) < 1e-10
print("Function-set pairs in D3h: forbidden", n_forbidden, " allowed", n_allowed)
print(f"Forbidden integrals all below 1e-10: {worst_forbidden < 1e-10}")
print(f"Allowed integral of w x(x2-y2): {allowed_nonzero:.4f} (dimensionless)")
print(f"Same species, w y(x2-y2): {abs(allowed_but_zero):.4f} (dimensionless)")

# ---------- do dipole and polarizability share a species? ----------
shared = {}
for name, group in groups.items():
    shared[name] = count([chi_mu(R)*chi_alpha(R) for R in group])
    T = rng.normal(size=(3, 3, 3))
    T = T + T.transpose(0, 2, 1)
    mean = sum(np.einsum("ai,bj,ck,ijk->abc", R, R, R, T) for R in group)/len(group)
    assert (np.linalg.norm(mean) > 1e-6) == (shared[name] > 0)
    has_centre = any(np.allclose(R, INV) for R in group)
    print(f"{name}: order {len(group)}, centre {has_centre}, "
          f"dipole-polarizability invariants {shared[name]}")
assert shared["D4h"] == 0 and shared["D5h"] == 0
assert shared["D3h"] > 0 and shared["Td"] > 0

# ---------- model molecule ----------
r0, k_r, k_e, k_b = 1.7, 30.0, 3.0, 5.0
m_X, m_Y = 30.0, 20.0
charge = np.array([1.2, -0.3, -0.3, -0.3, -0.3])
atom_pol = np.array([0.5, 0.8, 0.8, 0.8, 0.8])
masses = np.array([m_X, m_Y, m_Y, m_Y, m_Y])
square = r0*np.array([[0, 0, 0], [1, 0, 0], [0, 1, 0], [-1, 0, 0], [0, -1, 0.0]])
tetra = r0/np.sqrt(3)*np.array([[0, 0, 0], [1, 1, 1], [1, -1, -1],
                               [-1, 1, -1], [-1, -1, 1.0]])
print(f"Bond length {r0} angstrom; masses X {m_X}, Y {m_Y} u")
print(f"Springs: X-Y {k_r}, Y-Y {k_e} eV/angstrom^2; square trans bend {k_b} eV")
print(f"Charges: X {charge[0]}, Y {charge[1]} e")
print(f"Atomic polarizabilities: X {atom_pol[0]}, Y {atom_pol[1]} angstrom^3")

def scaled_internals(flat, is_square):
    """Coordinates s with potential energy = sum(s**2)/2, all zero at rest."""
    p = flat.reshape(5, 3)
    bond = p[1:] - p[0]
    r = np.linalg.norm(bond, axis=1)
    unit = bond/r[:, None]
    s = list(np.sqrt(k_r)*(r - r0))
    rest = r0*np.sqrt(2.0 if is_square else 8/3)
    for i, j in combinations(range(4), 2):
        if is_square and j == i + 2:
            s.extend(np.sqrt(k_b)*(unit[i] + unit[j]))
        else:
            s.append(np.sqrt(k_e)*(np.linalg.norm(bond[i] - bond[j]) - rest))
    return np.array(s)

def normal_modes(position, mass, is_square):
    x0, step = position.ravel(), 1e-4
    assert np.max(np.abs(scaled_internals(x0, is_square))) < 1e-12
    J = np.array([(scaled_internals(x0 + step*e, is_square)
                   - scaled_internals(x0 - step*e, is_square))/(2*step)
                  for e in np.eye(15)]).T
    root_m = np.sqrt(np.repeat(mass, 3))
    w2, vec = np.linalg.eigh(J.T @ J/np.outer(root_m, root_m))
    assert np.max(np.abs(w2[:6])) < 1e-6*w2[6]      # translations and rotations
    return np.sqrt(HBAR2_PER_U*w2[6:]), vec[:, 6:]

def response(flat):
    """Dipole and polarizability of charges on mutually polarizing atoms."""
    p = flat.reshape(5, 3)
    A, field = np.zeros((15, 15)), np.zeros((5, 3))
    for i in range(5):
        A[3*i:3*i+3, 3*i:3*i+3] = np.eye(3)/atom_pol[i]
        for j in range(5):
            if i != j:
                d = p[i] - p[j]
                r = np.linalg.norm(d)
                A[3*i:3*i+3, 3*j:3*j+3] = -(3*np.outer(d, d)/r**5 - np.eye(3)/r**3)
                field[i] += charge[j]*d/r**3
    inverse = np.linalg.inv(A)
    induced = (inverse @ field.ravel()).reshape(5, 3)
    alpha = inverse.reshape(5, 3, 5, 3).sum(axis=(0, 2))
    return charge @ p + induced.sum(axis=0), alpha

def displacement_matrix(R, position):
    D = np.zeros((15, 15))
    for a in range(5):
        b = np.argmin(np.linalg.norm(position - R @ position[a], axis=1))
        assert np.allclose(position[b], R @ position[a])
        D[3*b:3*b+3, 3*a:3*a+3] = R
    return D

def transition_moments(position, mass, energy, vector):
    """First-order <1|mu|0> (e angstrom) and <1|alpha|0> (angstrom^3)."""
    direction = vector/np.sqrt(np.repeat(mass, 3))
    sigma, step = np.sqrt(HBAR2_PER_U/(2*energy)), 1e-3
    plus = response(position.ravel() + step*direction)
    minus = response(position.ravel() - step*direction)
    return [sigma*(a - b)/(2*step) for a, b in zip(plus, minus)]

hermite_t, hermite_w = np.polynomial.hermite_e.hermegauss(10)
hermite_w = hermite_w/np.sqrt(2*np.pi)

def quadrature_moments(position, mass, energy, vector, level):
    """<level|mu|0>, <level|alpha|0> with the full functions along one mode."""
    direction = vector/np.sqrt(np.repeat(mass, 3))
    sigma = np.sqrt(HBAR2_PER_U/(2*energy))
    poly = hermite_t if level == 1 else (hermite_t**2 - 1)/np.sqrt(2)
    values = [response(position.ravel() + sigma*t*direction) for t in hermite_t]
    return [sum(w*f*v[k] for w, f, v in zip(hermite_w, poly, values))
            for k in (0, 1)]

def species_label(character, dim, is_square):
    if is_square:
        parity = "g" if character(INV) > 0 else "u"
        if dim == 2:
            return "e" + parity
        return (("a" if character(C4) > 0 else "b")
                + ("1" if character(C2X) > 0 else "2") + parity)
    if dim == 2:
        return "e"
    positive = character(S4) > 0
    if dim == 1:
        return "a1" if positive else "a2"
    return "t1" if positive else "t2"

# ---------- characters of the square molecule ----------
representatives = {"E": np.eye(3), "C4": C4, "C2": C4 @ C4, "C2'": C2X,
                   "C2''": C4 @ C2X, "i": INV, "S4": S4, "sigma_h": SIGMA_H,
                   "sigma_v": SIGMA_V, "sigma_d": C4 @ SIGMA_V}

def unmoved_atoms(R, position):
    return int(np.sum(np.linalg.norm(position @ R.T - position, axis=1) < 1e-8))

def chi_vib(R, position):
    return ((unmoved_atoms(R, position) - 1)*np.trace(R)
            - np.linalg.det(R)*np.trace(R))

print("Square: operation, class size, unmoved atoms, chi vib, mu, alpha")
total_size = 0
for name, R in representatives.items():
    members = []
    for g in groups["D4h"]:
        c = g @ R @ g.T
        if not any(np.allclose(c, k) for k in members):
            members.append(c)
    total_size += len(members)
    numbers = [int(round(v)) for v in
               (chi_vib(R, square), chi_mu(R), chi_alpha(R))]
    print(f"  {name:8s}{len(members):2d}{unmoved_atoms(R, square):3d}"
          f"{numbers[0]:4d}{numbers[1]:4d}{numbers[2]:4d}")
assert total_size == 16

# ---------- activity: prediction against computed transition moments ----------
results = {}
for title, position, group_name in (("Square", square, "D4h"),
                                    ("Tetrahedron", tetra, "Td")):
    is_square, group = title == "Square", groups[group_name]
    energy, vectors = normal_modes(position, masses, is_square)
    distorted = position.ravel() + 0.1*rng.normal(size=15)
    mu_d, alpha_d = response(distorted)
    for R in group:
        D = displacement_matrix(R, position)
        mu_r, alpha_r = response(D @ distorted)
        assert np.allclose(mu_r, R @ mu_d, atol=1e-10)
        assert np.allclose(alpha_r, R @ alpha_d @ R.T, atol=1e-10)
        assert abs(np.trace(vectors.T @ D @ vectors) - chi_vib(R, position)) < 1e-6
    print(f"{title}: species, eV, cm^-1, n_IR, n_Raman, "
          "|mu| e angstrom, |alpha| angstrom^3")
    rows, start = [], 0
    while start < 9:
        stop = start + 1
        while stop < 9 and energy[stop] - energy[start] < 1e-5*energy[start]:
            stop += 1
        E = vectors[:, start:stop]

        def character(R):
            return np.trace(E.T @ displacement_matrix(R, position) @ E)
        chars = [character(R) for R in group]
        assert count([c*c for c in chars]) == 1       # irreducible set
        n_ir = count([c*chi_mu(R) for c, R in zip(chars, group)])
        n_raman = count([c*chi_alpha(R) for c, R in zip(chars, group)])
        moments = [transition_moments(position, masses, energy[k], vectors[:, k])
                   for k in range(start, stop)]
        ir = np.sqrt(sum(np.sum(m[0]**2) for m in moments))
        raman = np.sqrt(sum(np.sum(m[1]**2) for m in moments))
        assert (ir > 1e-6) == (n_ir > 0)
        assert (raman > 1e-6) == (n_raman > 0)
        label = species_label(character, stop - start, is_square)
        rows.append((label, energy[start], n_ir, n_raman, ir, raman, start))
        print(f"  {label:4s}{energy[start]:8.5f}{energy[start]*EV_TO_CM:7.0f}"
              f"{n_ir:3d}{n_raman:3d}{ir:9.5f}{raman:9.5f}")
        start = stop
    results[title] = (rows, energy, vectors)

rows, energy, vectors = results["Square"]
assert all(not (r[2] and r[3]) for r in rows)
assert any(r[2] and r[3] for r in results["Tetrahedron"][0])
assert [r[0] for r in rows if not r[2] and not r[3]] == ["b2u"]

# hand-solvable energies of the one-dimensional species of the square
by_label = {r[0]: r[1] for r in rows}
stiffness_over_mass = {"a1g": (k_r + 2*k_e)/m_Y, "b1g": k_r/m_Y, "b2g": 2*k_e/m_Y,
                       "b2u": 2*k_b/(r0**2*m_Y),
                       "a2u": 2*k_b/r0**2*(1/m_Y + 4/m_X)}
for label, value in stiffness_over_mass.items():
    assert abs(by_label[label] - np.sqrt(HBAR2_PER_U*value)) < 1e-6

# oscillator quadrature with the complete dipole and polarizability functions
linear = [transition_moments(square, masses, energy[k], vectors[:, k])
          for k in range(9)]
full = [quadrature_moments(square, masses, energy[k], vectors[:, k], 1)
        for k in range(9)]
deviation = []
for part in (0, 1):
    largest = max(np.linalg.norm(m[part]) for m in linear)
    deviation.append(max(np.linalg.norm(f[part] - m[part])
                         for f, m in zip(full, linear))/largest)
    for f, m in zip(full, linear):
        if np.linalg.norm(m[part]) < 1e-6:
            assert np.linalg.norm(f[part]) < 1e-7
# the first-order formula omits third and higher derivatives, hence a small gap
assert max(deviation) < 0.05
print(f"Full minus first-order moment, relative to largest: "
      f"mu {deviation[0]:.4f}, alpha {deviation[1]:.4f}")

silent = next(r[6] for r in rows if r[0] == "b2u")
over_mu, over_alpha = quadrature_moments(square, masses, energy[silent],
                                         vectors[:, silent], 2)
assert np.linalg.norm(over_mu) < 1e-7 and np.linalg.norm(over_alpha) > 1e-6
print(f"Silent b2u mode, first overtone |alpha| in harmonic approximation: "
      f"{np.linalg.norm(over_alpha):.6f} angstrom^3")

# one heavier Y atom removes inversion from the vibrational problem
heavy = masses.copy()
heavy[1] = 25.0
energy_h, vectors_h = normal_modes(square, heavy, True)
both = 0
for k in range(9):
    mu_k, alpha_k = transition_moments(square, heavy, energy_h[k], vectors_h[:, k])
    both += int(np.linalg.norm(mu_k) > 1e-6 and np.linalg.norm(alpha_k) > 1e-6)
assert both > 0
print(f"Square with one Y of {heavy[1]} u: modes with both moments nonzero, however weak: {both} of 9")
print("all good")
```

Printed output:

```
Function-set pairs in D3h: forbidden 13  allowed 8
Forbidden integrals all below 1e-10: True
Allowed integral of w x(x2-y2): 2.5057 (dimensionless)
Same species, w y(x2-y2): 0.0000 (dimensionless)
D4h: order 16, centre True, dipole-polarizability invariants 0
D3h: order 12, centre False, dipole-polarizability invariants 1
D5h: order 20, centre False, dipole-polarizability invariants 0
Td: order 24, centre False, dipole-polarizability invariants 1
Bond length 1.7 angstrom; masses X 30.0, Y 20.0 u
Springs: X-Y 30.0, Y-Y 3.0 eV/angstrom^2; square trans bend 5.0 eV
Charges: X 1.2, Y -0.3 e
Atomic polarizabilities: X 0.5, Y 0.8 angstrom^3
Square: operation, class size, unmoved atoms, chi vib, mu, alpha
  E        1  5   9   3   6
  C4       2  1  -1   1   0
  C2       1  1   1  -1   2
  C2'      2  3  -1  -1   2
  C2''     2  1   1  -1   2
  i        1  1  -3  -3   6
  S4       2  1  -1  -1   0
  sigma_h  1  5   5   1   2
  sigma_v  2  3   3   1   2
  sigma_d  2  1   1   1   2
Square: species, eV, cm^-1, n_IR, n_Raman, |mu| e angstrom, |alpha| angstrom^3
  b2u  0.02689    217  0  0  0.00000  0.00000
  b2g  0.03541    286  0  1  0.00000  0.03682
  eu   0.04600    371  1  0  0.00603  0.00000
  a2u  0.05150    415  1  0  0.01813  0.00000
  b1g  0.07918    639  0  1  0.00000  0.07800
  a1g  0.08674    700  0  2  0.00000  0.06385
  eu   0.12432   1003  1  0  0.09477  0.00000
Tetrahedron: species, eV, cm^-1, n_IR, n_Raman, |mu| e angstrom, |alpha| angstrom^3
  e    0.02504    202  0  1  0.00000  0.08918
  t2   0.02793    225  1  1  0.02653  0.07913
  a1   0.09369    756  0  1  0.00000  0.02123
  t2   0.11098    895  1  1  0.08659  0.11530
Full minus first-order moment, relative to largest: mu 0.0052, alpha 0.0054
Silent b2u mode, first overtone |alpha| in harmonic approximation: 0.003875 angstrom^3
Square with one Y of 25.0 u: modes with both moments nonzero, however weak: 9 of 9
all good
```
